# Intramolecular hydrogen transfer and acid release in ortho-nitrobenzyl sulfonates: a program that tests the result

```python
"""Why ortho-, but not para-, nitrobenzyl sulfonates can release acid by
intramolecular benzylic H transfer to the excited nitro group.
Result under test: only the ortho isomer brings H and O into contact, and
at large C...O distance the transfer barrier tends to the full C-H bond energy.
Symbols: psi = torsion of a benzylic H, tau = twist of the nitro group,
theta = angle between the two substituent axes (60 ortho, 120 meta, 180 para),
Q, J = Coulomb and exchange parts of a bond energy. Lengths in angstrom,
energies in eV unless a name says otherwise. Bond data are rough values."""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.ndimage import label
from pyscf import gto, scf, ao2mo

EV = sc.electron_volt
KT = sc.k * 298.15 / EV
HARTREE = sc.physical_constants["Hartree energy in eV"][0]

# ---------- geometry: atom-by-atom construction and closed formula ----------
RING, C_C, C_N, N_O, C_H = 1.39, 1.50, 1.47, 1.22, 1.09
ANG_O, ANG_H = np.radians(118.0), np.radians(109.5)
CONTACT = 1.20 + 1.52            # van der Waals radii of H and O
ring = [RING * np.array([np.cos(k*np.pi/3), np.sin(k*np.pi/3), 0.0])
        for k in range(6)]


def place(a, b, c, length, angle, dihedral):
    """Atom bonded to c, with given angle to b and dihedral to a."""
    bc = (c - b) / np.linalg.norm(c - b)
    n = np.cross(b - a, bc)
    n /= np.linalg.norm(n)
    m = np.cross(n, bc)
    return c + length * (-np.cos(angle)*bc + np.sin(angle)
                         * (np.cos(dihedral)*m + np.sin(dihedral)*n))


def build(k, psi, tau):
    """Benzylic C, H and nitro O when nitro sits k ring atoms away."""
    carbon = ring[0] * (1 + C_C/RING)
    nitrogen = ring[k] * (1 + C_N/RING)
    h = place(ring[1], ring[0], carbon, C_H, ANG_H, psi)
    o = place(ring[k-1], ring[k], nitrogen, N_O, ANG_O, -tau)
    return carbon, h, o


aH, rhoH = RING + C_C - C_H*np.cos(ANG_H), C_H*np.sin(ANG_H)
aO, rhoO = RING + C_N - N_O*np.cos(ANG_O), N_O*np.sin(ANG_O)


def distance_formula(theta, psi, tau):
    dot = (aH*aO*np.cos(theta)
           + np.sin(theta)*(aH*rhoO*np.cos(tau) + aO*rhoH*np.cos(psi))
           - rhoH*rhoO*np.cos(psi)*np.cos(tau)*np.cos(theta)
           + rhoH*rhoO*np.sin(psi)*np.sin(tau))
    return np.sqrt(aH**2 + rhoH**2 + aO**2 + rhoO**2 - 2*dot)


angles = np.radians(np.arange(0, 360, 15))
d_min = {}
for k, name in ((1, "ortho"), (2, "meta"), (3, "para")):
    values = []
    for psi in angles:
        for tau in angles:
            _, h, o = build(k, psi, tau)
            d = np.linalg.norm(h - o)
            assert abs(d - distance_formula(k*np.pi/3, psi, tau)) < 1e-9
            values.append(d)
    d_min[name] = min(values)
assert abs(d_min["para"] - np.hypot(aH + aO, rhoO - rhoH)) < 1e-9
assert d_min["ortho"] < CONTACT < d_min["meta"] < d_min["para"]
c_o, h_o, o_o = build(1, np.radians(60), np.radians(40))
d_work = np.linalg.norm(h_o - o_o)
assert d_work < CONTACT
c_p, _, o_p = build(3, 0.0, 0.0)
R_ortho, R_para = np.linalg.norm(c_o - o_o), np.linalg.norm(c_p - o_p)

# ---------- excited nitrobenzene: where is the hole? ----------
nitrogen = ring[0] * (1 + C_N/RING)
atoms = [("C", p) for p in ring] + [("N", nitrogen)]
atoms += [("O", place(ring[1], ring[0], nitrogen, N_O, ANG_O, t))
          for t in (0.0, np.pi)]
atoms += [("H", ring[k] * (1 + 1.08/RING)) for k in range(1, 6)]
mol = gto.M(atom=atoms, basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf._eri = mol.intor("int2e", aosym="s8")
mf.kernel()
assert mf.converged
no = mol.nelectron // 2
Co, Cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
nv = Cv.shape[1]
ovov = ao2mo.kernel(mf._eri, (Co, Cv, Co, Cv), compact=False)
oovv = ao2mo.kernel(mf._eri, (Co, Co, Cv, Cv), compact=False)
A = (2*ovov.reshape(no, nv, no, nv)
     - oovv.reshape(no, no, nv, nv).transpose(0, 2, 1, 3))
A = A.reshape(no*nv, no*nv)
gaps = mf.mo_energy[None, no:] - mf.mo_energy[:no, None]
A[np.diag_indices(no*nv)] += gaps.ravel()
s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
Lo, Lv = s_half @ Co, s_half @ Cv          # Lowdin-orthogonalized orbitals
labels = mol.ao_labels(fmt=None)
is_pz = np.array([lab[3] == "z" for lab in labels])
on_O = np.array([lab[1] == "O" for lab in labels])
on_nitro = np.array([lab[1] in ("O", "N") for lab in labels])
pi_occ = (Lo[is_pz]**2).sum(0) > 0.5
pi_vir = (Lv[is_pz]**2).sum(0) > 0.5
odd = (pi_occ[:, None] != pi_vir[None, :]).ravel()


def lowest_state(mask):
    idx = np.flatnonzero(mask)
    e, v = eigh(A[np.ix_(idx, idx)], subset_by_index=[0, 0])
    x = np.zeros(no*nv)
    x[idx] = v[:, 0]
    x = x.reshape(no, nv)
    return e[0]*HARTREE, ((Lo @ x)**2).sum(1), ((Lv @ x.T)**2).sum(1)


E_npi, hole_n, electron_n = lowest_state(odd)
E_pipi, hole_pi, _ = lowest_state(~odd)
hole_O = hole_n[on_O & ~is_pz].sum()
hole_O_pipi = hole_pi[on_O].sum()
assert hole_O > 0.6 and hole_O_pipi < hole_O/2

# ---------- three-spin exchange model of the moving hydrogen ----------
D_CH, A_CH, R_CH = 3.9, 1.9, 1.09
D_OH, A_OH, R_OH = 4.6, 2.2, 0.97     # bond formed by the excited nitro O
K_BEND = 4.0                          # C-C-H bend, eV/rad^2


def coulomb_exchange(r, D, a, r0):
    e = np.exp(-a*(r - r0))
    paired, parallel = D*(e*e - 2*e), D/2*(e*e + 2*e)
    return (paired + parallel)/2, (paired - parallel)/2


def london(r1, r2, d_oh=D_OH):
    q1, j1 = coulomb_exchange(r1, D_CH, A_CH, R_CH)
    q2, j2 = coulomb_exchange(r2, d_oh, A_OH, R_OH)
    return q1 + q2 - np.sqrt(j1*j1 + j2*j2 - j1*j2)


pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one = np.eye(2)
spin_C = [np.kron(np.kron(p, one), one)/2 for p in pauli]
spin_H = [np.kron(np.kron(one, p), one)/2 for p in pauli]
spin_O = [np.kron(np.kron(one, one), p)/2 for p in pauli]
ss_CH = sum(a @ b for a, b in zip(spin_C, spin_H))
ss_HO = sum(a @ b for a, b in zip(spin_H, spin_O))
for r1, r2 in ((1.1, 2.2), (1.4, 1.3), (1.8, 1.0), (3.0, 3.2)):
    q1, j1 = coulomb_exchange(r1, D_CH, A_CH, R_CH)
    q2, j2 = coulomb_exchange(r2, D_OH, A_OH, R_OH)
    H = ((q1 + q2)*np.eye(8) - j1/2*(np.eye(8) + 4*ss_CH)
         - j2/2*(np.eye(8) + 4*ss_HO))
    assert abs(np.linalg.eigvalsh(H)[0] - london(r1, r2)) < 1e-9


def barrier(carbon, oxygen, d_oh=D_OH, k_bend=K_BEND):
    """Lowest level joining both valleys, above the undisturbed C-H bond.
    The CH2 torsion is free, so H may stay in the plane of axis and O."""
    v = oxygen - carbon
    ox, oy = v[0], np.hypot(v[1], v[2])
    step = 0.01
    x = np.arange(min(0, ox) - 1.5, max(0, ox) + 1.5, step)
    y = np.arange(-0.3, oy + 1.5, step)
    X, Y = np.meshgrid(x, y, indexing="ij")
    r1, r2 = np.hypot(X, Y) + 1e-9, np.hypot(X - ox, Y - oy)
    bend = np.arccos(np.clip(X/r1, -1, 1)) - (np.pi - ANG_H)
    order = np.minimum(1, np.exp(-A_CH*(r1 - R_CH)))
    V = london(r1, r2, d_oh) + k_bend/2*bend**2*order
    start = np.unravel_index(np.argmin(np.where(r1 < 1.15, V, 99)), V.shape)
    end = np.unravel_index(np.argmin(np.where(r2 < 1.05, V, 99)), V.shape)
    low, high = max(V[start], V[end]), 0.5
    for _ in range(14):
        mid = (low + high)/2
        region, _n = label(V <= mid)
        if region[start] == region[end] and region[start] > 0:
            high = mid
        else:
            low = mid
    return high + D_CH


line = np.linspace(R_CH, R_ortho - R_OH, 2001)
line_top = london(line, R_ortho - line).max() + D_CH
free_swing = barrier(c_o, o_o, k_bend=0.0)
assert abs(free_swing - line_top) < 0.02      # grid spacing limits agreement
twists = (20, 40, 60)
B, R_twist = {}, {}
for t in twists:
    c, _, o = build(1, 0.0, np.radians(t))
    B[t], R_twist[t] = barrier(c, o), np.linalg.norm(c - o)
B_para = barrier(c_p, o_p)
assert B[20] < B[40] < B[60] < B_para
assert B[40] < 1.0 and B_para > 0.9*D_CH
B_weak, B_strong = barrier(c_o, o_o, 4.2), barrier(c_o, o_o, 5.0)
assert max(B_weak, B_strong) < B_para/2

mu = 12.0*1.008/13.008*sc.atomic_mass
zpe = sc.hbar*A_CH*1e10*np.sqrt(2*D_CH*EV/mu)/2/EV


def log_rate(b):
    return np.log10(KT*EV/sc.h) - max(b - zpe, 0)/KT/np.log(10)


def log_tunnel(R):
    """WKB factor on the C-O line at energy zpe, with the path cut at R_CH.
    The ortho line has no bound level or reactant turning point at this
    energy, so its value depends on the cut. Bending cost and ring atoms are
    left out, and the para line runs close to a ring carbon, so neither value
    is a physical tunnelling probability."""
    s = np.linspace(R_CH, R - R_OH, 4001)
    excess = np.maximum(london(s, R - s) + D_CH - zpe, 0)*EV
    p = np.sqrt(2*1.008*sc.atomic_mass*excess)
    action = np.sum((p[1:] + p[:-1])/2)*(s[1] - s[0])*1e-10
    return -2*action/sc.hbar/np.log(10)


# ---------- is the transferred product closed-shell? ----------
def matchings(free, edges):
    if not free:
        return 1
    i = min(free)
    return sum(matchings(free - {i, j}, edges) for j in free
               if j != i and (min(i, j), max(i, j)) in edges)


pairings, zero_levels = {}, {}
for k, name in ((1, "ortho"), (2, "meta"), (3, "para")):
    edges = {(i, i+1) for i in range(5)} | {(0, 5), (0, 6), (k, 7)}
    adj = np.zeros((8, 8))
    for i, j in edges:
        adj[i, j] = adj[j, i] = 1
    pairings[name] = matchings(frozenset(range(8)), edges)
    zero_levels[name] = int((abs(np.linalg.eigvalsh(adj)) < 1e-8).sum())
    assert (pairings[name] > 0) == (zero_levels[name] == 0)
assert pairings["ortho"] > 0 and pairings["para"] > 0 == pairings["meta"]

# ---------- atom balance and acid made in a resist film ----------
tosylate = dict(C=14, H=13, N=1, O=5, S=1)
nitrosobenzaldehyde = dict(C=7, H=5, N=1, O=2, S=0)
toluenesulfonic_acid = dict(C=7, H=8, N=0, O=3, S=1)
assert all(tosylate[e] == nitrosobenzaldehyde[e] + toluenesulfonic_acid[e]
           for e in tosylate)
mass = dict(C=12.011, H=1.008, N=14.007, O=15.999, S=32.06)
M = sum(mass[e]*n for e, n in tosylate.items())
loading, density, eps, phi = 0.05, 1.2, 6000.0, 0.10
dose_mJ, wavelength_nm, film_nm = 20.0, 248.0, 100.0
conc = loading*density*1000/M
photon = sc.h*sc.c/(wavelength_nm*1e-9)/EV
fluence = dose_mJ*1e-3/(photon*EV)
sigma = np.log(10)*eps*1000/sc.N_A
fraction = 1 - np.exp(-phi*sigma*fluence)
layers, steps = 100, 400
left = np.ones(layers)
n0 = conc*sc.N_A/1000
dz = film_nm*1e-7/layers
for _ in range(steps):
    tau_layer = sigma*n0*left*dz
    above = np.concatenate(([0], np.cumsum(tau_layer)[:-1]))
    absorbed = fluence/steps*np.exp(-above)*(1 - np.exp(-tau_layer))
    left -= phi*absorbed/(n0*dz)
fraction_film = 1 - left.mean()
assert abs(fraction_film/fraction - 1) < 0.03   # attenuation in thin film

# ---------- sizes of neglected effects ----------
bend_rms = np.sqrt(KT/K_BEND)
shift = bend_rms*np.linalg.norm(h_o - ring[0])
gap_para = d_min["para"] - CONTACT
neighbours = 2*2*n0*1e-21*4/3*np.pi*(CONTACT/10)**3
triplet = 2.6
excess_photon = photon - triplet
assert gap_para > 10*shift and excess_photon < B_para

print(f"Bonds: ring {RING}, C-CH2 {C_C}, C-N {C_N}, N-O {N_O}, C-H {C_H} A")
print("Angles C-N-O, C-C-H: 118.0, 109.5 degrees")
print(f"Axial positions a_H, a_O: {aH:.3f}, {aO:.3f} A")
print(f"Circle radii rho_H, rho_O: {rhoH:.3f}, {rhoO:.3f} A")
print(f"H...O contact distance (vdW sum): {CONTACT:.2f} A")
for name in d_min:
    print(f"Smallest H...O over torsions, {name}: {d_min[name]:.2f} A")
print(f"Ortho H...O at psi=60, tau=40 degrees: {d_work:.2f} A")
print(f"C...O: ortho at tau=40 {R_ortho:.2f}, para {R_para:.2f} A")
print(f"CIS/6-31G n-pi* singlet of nitrobenzene: {E_npi:.2f} eV")
print(f"n-pi* hole in-plane on the two O: {100*hole_O:.1f} %")
print(f"n-pi* electron on nitro group: {100*electron_n[on_nitro].sum():.1f} %")
print(f"CIS lowest pi-pi* singlet: {E_pipi:.2f} eV")
print(f"pi-pi* hole on the two O: {100*hole_O_pipi:.1f} %")
print(f"C-H model: D {D_CH} eV, a {A_CH} 1/A, r0 {R_CH} A")
print(f"O-H model: D {D_OH} eV, a {A_OH} 1/A, r0 {R_OH} A")
print(f"Bending constant: {K_BEND} eV/rad^2")
print(f"C-H zero-point energy: {zpe:.3f} eV; kT at 298.15 K: {KT:.4f} eV")
for t in twists:
    print(f"Ortho twist {t} deg: C...O {R_twist[t]:.2f} A, barrier "
          f"{B[t]:.2f} eV, log10(k s) {log_rate(B[t]):.1f}")
print(f"Para: barrier {B_para:.2f} eV, log10(k s) {log_rate(B_para):.1f}")
print(f"Ortho tau=40, no bending cost: saddle {free_swing:.3f} eV")
print(f"Same, maximum on C-O line: {line_top:.3f} eV")
print(f"Ortho tau=40 barrier for D_OH=4.2, 5.0: "
      f"{B_weak:.2f}, {B_strong:.2f} eV")
print(f"log10 WKB factor, cut C-O line, ortho tau=40: {log_tunnel(R_ortho):.1f}")
print(f"log10 WKB factor, ring atoms ignored, para: {log_tunnel(R_para):.0f}")
for name in pairings:
    print(f"Product pi graph, {name}: {pairings[name]} full pairing(s), "
          f"{zero_levels[name]} nonbonding levels")
print(f"o-Nitrobenzyl tosylate molar mass: {M:.1f} g/mol")
print(f"Loading {100*loading:.0f} wt%, film density {density} g/cm3")
print(f"PAG concentration in film: {conc:.3f} mol/L")
print(f"Wavelength {wavelength_nm:.0f} nm, photon energy {photon:.2f} eV")
print(f"Dose {dose_mJ:.0f} mJ/cm2, fluence {fluence:.2e} photons/cm2")
print(f"Absorptivity {eps:.0f} L/(mol cm), quantum yield {phi:.2f} (rough)")
print(f"Absorption cross-section: {sigma:.2e} cm2")
print(f"Converted fraction, thin-film formula: {100*fraction:.2f} %")
print(f"Converted fraction, {film_nm:.0f} nm layered film: "
      f"{100*fraction_film:.2f} %")
print(f"Acid concentration (thin-film formula): {conc*fraction:.4f} mol/L")
print(f"Thermal bend {np.degrees(bend_rms):.1f} deg, H shift {shift:.2f} A")
print(f"Para gap still to close: {gap_para:.2f} A")
print(f"Random benzylic H contacts per nitro group: {neighbours:.3f}")
print(f"Photon energy above rough {triplet} eV triplet: "
      f"{excess_photon:.2f} eV")
print("all assertions hold")
```

Printed output:

```
Bonds: ring 1.39, C-CH2 1.5, C-N 1.47, N-O 1.22, C-H 1.09 A
Angles C-N-O, C-C-H: 118.0, 109.5 degrees
Axial positions a_H, a_O: 3.254, 3.433 A
Circle radii rho_H, rho_O: 1.027, 1.077 A
H...O contact distance (vdW sum): 2.72 A
Smallest H...O over torsions, ortho: 1.53 A
Smallest H...O over torsions, meta: 4.74 A
Smallest H...O over torsions, para: 6.69 A
Ortho H...O at psi=60, tau=40 degrees: 2.21 A
C...O: ortho at tau=40 2.69, para 6.41 A
CIS/6-31G n-pi* singlet of nitrobenzene: 4.73 eV
n-pi* hole in-plane on the two O: 96.7 %
n-pi* electron on nitro group: 91.5 %
CIS lowest pi-pi* singlet: 5.94 eV
pi-pi* hole on the two O: 1.9 %
C-H model: D 3.9 eV, a 1.9 1/A, r0 1.09 A
O-H model: D 4.6 eV, a 2.2 1/A, r0 0.97 A
Bending constant: 4.0 eV/rad^2
C-H zero-point energy: 0.178 eV; kT at 298.15 K: 0.0257 eV
Ortho twist 20 deg: C...O 2.51 A, barrier 0.36 eV, log10(k s) 9.7
Ortho twist 40 deg: C...O 2.69 A, barrier 0.62 eV, log10(k s) 5.3
Ortho twist 60 deg: C...O 2.95 A, barrier 1.09 eV, log10(k s) -2.6
Para: barrier 3.85 eV, log10(k s) -49.3
Ortho tau=40, no bending cost: saddle 0.425 eV
Same, maximum on C-O line: 0.425 eV
Ortho tau=40 barrier for D_OH=4.2, 5.0: 0.74, 0.51 eV
log10 WKB factor, cut C-O line, ortho tau=40: -2.9
log10 WKB factor, ring atoms ignored, para: -117
Product pi graph, ortho: 1 full pairing(s), 0 nonbonding levels
Product pi graph, meta: 0 full pairing(s), 2 nonbonding levels
Product pi graph, para: 1 full pairing(s), 0 nonbonding levels
o-Nitrobenzyl tosylate molar mass: 307.3 g/mol
Loading 5 wt%, film density 1.2 g/cm3
PAG concentration in film: 0.195 mol/L
Wavelength 248 nm, photon energy 5.00 eV
Dose 20 mJ/cm2, fluence 2.50e+16 photons/cm2
Absorptivity 6000 L/(mol cm), quantum yield 0.10 (rough)
Absorption cross-section: 2.29e-17 cm2
Converted fraction, thin-film formula: 5.57 %
Converted fraction, 100 nm layered film: 5.50 %
Acid concentration (thin-film formula): 0.0109 mol/L
Thermal bend 4.6 deg, H shift 0.17 A
Para gap still to close: 3.97 A
Random benzylic H contacts per nitro group: 0.040
Photon energy above rough 2.6 eV triplet: 2.40 eV
all assertions hold
```
